# Why steadily laser-evaporated material can be hottest below its surface: a numerical check

```python
"""Steady laser evaporation with absorption over a finite depth.

Result under test: the latent heat drawn at the surface z = 0 forces a positive
inward temperature slope, so the single temperature maximum lies at
    z_m = -ln(1 - f*(1 - b/a)) / (a - b),     f = rho*v*L/I,  b = v/D,
    T_max - T0 = I*exp(-a*z_m)/(rho*c*v).
I absorbed intensity, 1/a absorption depth, v recession speed, rho density,
c specific heat, L latent heat per mass, D = k/(rho*c) diffusivity, k conductivity,
T0 temperature far inside. Scaled variables: x = a*z, p = b/a,
theta = (T - T0)*k*a/I. SI units inside, engineering units in the output.
"""
import numpy as np
from scipy.constants import R, sigma, atm, torr
from scipy.integrate import solve_bvp, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar


def scaled_peak_depth(p, f):
    """Depth of the maximum in units of the absorption depth."""
    g = 1.0 - p
    return f if abs(g) < 1e-9 else -np.log1p(-f * g) / g


# ---------- boundary-value solutions of the scaled heat equation ----------
def solve_profile(p, f, source):
    far = 30.0 / min(p, 1.0)
    mesh = np.concatenate(([0.0], np.geomspace(1e-5, far, 400)))
    result = solve_bvp(
        lambda x, y: np.vstack((y[1], -p * y[1] - source(x))),
        lambda left, right: np.array([left[1] - f, right[0]]),
        mesh, np.zeros((2, mesh.size)), tol=1e-7, max_nodes=50000)
    assert result.success, result.message
    return result.sol


def numerical_peak(profile):
    return brentq(lambda x: profile(x)[1], 0.0, 5.0, xtol=1e-12)


worst_depth = worst_height = 0.0
for p in (0.05, 1.0, 4.0):
    for f in (0.2, 0.75, 0.95):
        profile = solve_profile(p, f, lambda x: np.exp(-x))
        x_num, x_formula = numerical_peak(profile), scaled_peak_depth(p, f)
        height_num = profile(x_num)[0]
        height_formula = np.exp(-x_formula) / p
        worst_depth = max(worst_depth, abs(x_num / x_formula - 1))
        worst_height = max(worst_height, abs(height_num / height_formula - 1))
        x = np.linspace(0, 8, 801)
        theta, slope = profile(x)
        assert np.all(slope[x < x_num - 0.01] > 0)
        assert np.all(slope[x > x_num + 0.01] < 0)
        assert np.max(np.abs(slope + p * theta - np.exp(-x))) < 1e-4
        assert abs(theta[0] - (1 - f) / p) < 1e-4 * max(1, theta[0])
assert worst_depth < 1e-4 and worst_height < 1e-4

# No surface sink: in the steady state even a source that peaks inside leaves
# the maximum at x = 0.
no_sink = solve_profile(0.3, 0.0, lambda x: x * np.exp(-x))
assert np.all(no_sink(np.linspace(0.05, 10, 400))[1] < 0)

# Part s of the light absorbed in a skin 1000 times thinner than the main depth.
skin_ratio, skin_p, skin_f = 1000.0, 0.05, 0.75
skin_peaks = {}
for s in (0.4, 0.9):
    profile = solve_profile(skin_p, skin_f, lambda x: (1 - s) * np.exp(-x)
                            + s * skin_ratio * np.exp(-skin_ratio * x))
    skin_peaks[s] = numerical_peak(profile)
skin_formula = scaled_peak_depth(skin_p, (skin_f - 0.4) / (1 - 0.4))
assert abs(skin_peaks[0.4] / skin_formula - 1) < 0.01  # finite skin thickness
assert skin_peaks[0.9] < 5 / skin_ratio

# Limit of slow recession.
for f in (0.2, 0.75, 0.95):
    p = 1e-5
    rise = (np.exp(-scaled_peak_depth(p, f)) - (1 - f)) / p
    assert abs(rise / (f + (1 - f) * np.log(1 - f)) - 1) < 1e-3

# ---------- worked example: round illustrative values, not data for a real glass ----------
intensity = 1.0e8        # W/m2 absorbed
depth_abs = 5.0e-6       # m
conductivity = 2.0       # W/(m K)
density = 2200.0         # kg/m3
heat_cap = 1200.0        # J/(kg K)
latent = 1.0e7           # J/kg
molar_mass = 0.060       # kg/mol
T_boil = 3000.0          # K at one atmosphere
T_far = 300.0            # K
net_factor = 0.8         # evaporation minus return flux
tension = 0.3            # N/m
emissivity = 0.9
beam_radius = 1.0e-3     # m, 1/e2 radius of a Gaussian beam
rho_c = density * heat_cap


def vapour_pressure(T):
    return atm * np.exp(latent * molar_mass / R * (1 / T_boil - 1 / T))


def recession(T):
    return (net_factor * vapour_pressure(T)
            * np.sqrt(molar_mass / (2 * np.pi * R * T)) / density)


def steady_surface(I, emiss=0.0):
    def imbalance(T):
        return (density * recession(T) * (latent + heat_cap * (T - T_far))
                + emiss * sigma * (T**4 - T_far**4) - I)
    T = brentq(imbalance, 1000.0, 6000.0, xtol=1e-10)
    v = recession(T)
    sink = density * v * latent + emiss * sigma * (T**4 - T_far**4)
    return T, v, sink / I


def maximum(I, v, f, k=conductivity, d=depth_abs):
    """Depth of the maximum and its height above the surface temperature."""
    x = scaled_peak_depth(v * d * rho_c / k, f)
    return x * d, (np.exp(-x) - (1 - f)) * I / (rho_c * v)


T_s, v_s, share = steady_surface(intensity)
z_m, overheat = maximum(intensity, v_s, share)
T_max = T_s + overheat
diffusivity = conductivity / rho_c
thermal_depth = diffusivity / v_s

# ---------- transient evaporation from a cold solid, finite volumes ----------
steps = 0.2e-6 * 1.03 ** np.arange(200)
nodes = np.concatenate(([0.0], np.cumsum(steps)))
faces = np.concatenate(([0.0], 0.5 * (nodes[1:] + nodes[:-1])))
volumes = np.diff(faces)
absorbed = intensity * (np.exp(-faces[:-1] / depth_abs)
                        - np.exp(-faces[1:] / depth_abs))


def simulate(surface_latent, times):
    def rate(t, T):
        v = recession(T[0])
        # Outward energy flow through each face: conduction plus moving material.
        flow = np.empty(nodes.size)
        flow[0] = density * v * (surface_latent + heat_cap * T[0])
        flow[1:] = (conductivity * np.diff(T) / steps
                    + rho_c * v * 0.5 * (T[1:] + T[:-1]))
        change = np.zeros(nodes.size)
        change[:-1] = (flow[1:] - flow[:-1] + absorbed) / (rho_c * volumes)
        return change
    run = solve_ivp(rate, (0, times[-1]), np.full(nodes.size, T_far),
                    method="BDF", t_eval=times, rtol=1e-6, atol=1e-3)
    assert run.success, run.message
    return run.y.T


def locate_maximum(T):
    i = int(np.argmax(T))
    if i == 0:
        return 0.0, T[0]
    curve = CubicSpline(nodes, T)
    best = minimize_scalar(lambda z: -curve(z * 1e-6), method="bounded",
                           bounds=(nodes[i - 1] * 1e6, nodes[i + 1] * 1e6),
                           options={"xatol": 1e-6})
    return best.x * 1e-6, -best.fun


times = np.array([1e-3, 1e-2, 1e-1, 3.0])
history = simulate(latent, times)
peaks = [locate_maximum(T) for T in history]
final, (z_sim, T_sim) = history[-1], peaks[-1]
v_sim = recession(final[0])
assert peaks[0][0] == 0.0                  # heating stage, no evaporation yet
assert abs(final[0] - T_s) < 1.0
assert abs(v_sim / v_s - 1) < 0.01
assert abs(z_sim / z_m - 1) < 0.01         # grid error of a fraction of a percent
assert abs((T_sim - final[0]) / overheat - 1) < 0.01

light_above = intensity * (1 - np.exp(-z_sim / depth_abs))
cooling = rho_c * v_sim * (T_sim - final[0])
latent_flux = density * v_sim * latent
assert abs((light_above + cooling) / latent_flux - 1) < 0.01

without_latent = simulate(0.0, np.array([1.0]))[0]
assert np.argmax(without_latent) == 0
assert np.all(np.diff(without_latent) < 1e-2)

# ---------- sizes of neglected effects ----------
T_rad, v_rad, share_rad = steady_surface(intensity, emissivity)
z_rad, over_rad = maximum(intensity, v_rad, share_rad)
radiation = emissivity * sigma * (T_s**4 - T_far**4) / intensity
lateral = (8 * conductivity * (T_s - T_far) * thermal_depth
           / beam_radius**2 / intensity)


def bubble_margin(I):
    """Critical bubble radius (outside pressure neglected) minus peak depth."""
    T, v, f = steady_surface(I)
    z, rise = maximum(I, v, f)
    return 2 * tension / vapour_pressure(T + rise) - z


bubble_radius = 2 * tension / vapour_pressure(T_max)
assert bubble_radius > z_m
I_boiling = brentq(bubble_margin, intensity, 10 * intensity)
slow_limit = (intensity * depth_abs / conductivity
              * (share + (1 - share) * np.log(1 - share)))
z_metal, over_metal = maximum(intensity, v_s, share, k=50.0, d=10e-9)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("absorbed intensity", intensity / 1e7, "kW/cm2")
show("absorption depth", depth_abs * 1e6, "um")
show("conductivity", conductivity, "W/(m K)")
show("density", density, "kg/m3")
show("specific heat", heat_cap, "J/(kg K)")
show("latent heat", latent / 1e6, "MJ/kg")
show("molar mass of vapour", molar_mass * 1e3, "g/mol")
show("boiling temperature at 1 atm", T_boil, "K")
show("far temperature", T_far, "K")
show("net evaporation factor", net_factor, "(no unit)")
show("surface temperature", T_s, "K", 5)
show("vapour pressure at surface temperature", vapour_pressure(T_s) / torr, "Torr")
show("recession speed", v_s * 1e3, "mm/s")
show("latent share f", share, "(no unit)")
show("diffusivity", diffusivity * 1e6, "mm2/s")
show("thermal depth D/v", thermal_depth * 1e6, "um")
show("ratio b/a", depth_abs / thermal_depth, "(no unit)")
show("inward slope at surface", density * v_s * latent / conductivity / 1e6, "K/um")
show("depth of maximum", z_m * 1e6, "um")
show("maximum temperature", T_max, "K", 5)
show("overheating above surface", overheat, "K")
show("overheating, slow-recession limit", slow_limit, "K")
show("latent flux", density * v_s * latent / 1e7, "kW/cm2")
show("simulated light absorbed above maximum", light_above / 1e7, "kW/cm2")
show("simulated cooling flux above maximum", cooling / 1e7, "kW/cm2")
for t, T, peak in zip(times, history, peaks):
    print(f"simulation t = {t*1e3:.0f} ms: surface {T[0]:.1f} K, "
          f"peak depth {peak[0]*1e6:.2f} um, overheating {peak[1]-T[0]:.1f} K")
show("time scale D/v^2", diffusivity / v_s**2 * 1e3, "ms")
show("no latent heat: simulated surface temperature", without_latent[0], "K", 5)
show("no latent heat: peak depth", nodes[np.argmax(without_latent)] * 1e6, "um")
show("skin test, latent share", skin_f, "(no unit)")
show("skin share 0.4: peak depth / main depth", skin_peaks[0.4], "(no unit)")
show("skin share 0.9: peak depth / main depth", skin_peaks[0.9], "(no unit)")
show("emissivity", emissivity, "(no unit)")
show("thermal radiation / absorbed intensity", 100 * radiation, "%", 3)
show("overheating if all radiation left at the surface", over_rad, "K")
show("peak depth if all radiation left at the surface", z_rad * 1e6, "um")
show("beam radius (1/e2)", beam_radius * 1e3, "mm")
show("lateral conduction / intensity if temperature rise followed the beam",
     100 * lateral, "%", 3)
show("vapour thermal energy R*Ts/M / latent heat",
     100 * R * T_s / molar_mass / latent, "%", 3)
show("overheating, conductivity doubled",
     maximum(intensity, v_s, share, k=2 * conductivity)[1], "K")
show("overheating, absorption depth halved",
     maximum(intensity, v_s, share, d=depth_abs / 2)[1], "K")
show("overheating, absorption depth doubled",
     maximum(intensity, v_s, share, d=2 * depth_abs)[1], "K")
show("surface tension", tension, "N/m")
show("vapour pressure at maximum", vapour_pressure(T_max) / torr, "Torr")
show("critical bubble radius at maximum", bubble_radius * 1e6, "um")
show("intensity where critical bubble centred at maximum fits",
     I_boiling / 1e7, "kW/cm2")
show("opaque case (50 W/(m K), 10 nm): peak depth", z_metal * 1e9, "nm")
show("opaque case: overheating", over_metal * 1e3, "mK")
show("largest relative depth error, solver vs formula", worst_depth, "(no unit)", 2)
print("checks complete")
```

Running it gives:

```
absorbed intensity: 10 kW/cm2
absorption depth: 5 um
conductivity: 2 W/(m K)
density: 2200 kg/m3
specific heat: 1200 J/(kg K)
latent heat: 10 MJ/kg
molar mass of vapour: 60 g/mol
boiling temperature at 1 atm: 3000 K
far temperature: 300 K
net evaporation factor: 0.8 (no unit)
surface temperature: 2779.2 K
vapour pressure at surface temperature: 112.4 Torr
recession speed: 3.503 mm/s
latent share f: 0.7707 (no unit)
diffusivity: 0.7576 mm2/s
thermal depth D/v: 216.3 um
ratio b/a: 0.02312 (no unit)
inward slope at surface: 38.54 K/um
depth of maximum: 7.155 um
maximum temperature: 2884.9 K
overheating above surface: 105.7 K
overheating, slow-recession limit: 108.3 K
latent flux: 7.707 kW/cm2
simulated light absorbed above maximum: 7.609 kW/cm2
simulated cooling flux above maximum: 0.09775 kW/cm2
simulation t = 1 ms: surface 1628.0 K, peak depth 0.00 um, overheating 0.0 K
simulation t = 10 ms: surface 2744.4 K, peak depth 4.05 um, overheating 48.8 K
simulation t = 100 ms: surface 2776.3 K, peak depth 6.76 um, overheating 98.8 K
simulation t = 3000 ms: surface 2779.2 K, peak depth 7.15 um, overheating 105.7 K
time scale D/v^2: 61.73 ms
no latent heat: simulated surface temperature: 2942.1 K
no latent heat: peak depth: 0 um
skin test, latent share: 0.75 (no unit)
skin share 0.4: peak depth / main depth: 0.8503 (no unit)
skin share 0.9: peak depth / main depth: 0.00179 (no unit)
emissivity: 0.9 (no unit)
thermal radiation / absorbed intensity: 3.04 %
overheating if all radiation left at the surface: 108.3 K
peak depth if all radiation left at the surface: 7.309 um
beam radius (1/e2): 1 mm
lateral conduction / intensity if temperature rise followed the beam: 8.58 %
vapour thermal energy R*Ts/M / latent heat: 3.85 %
overheating, conductivity doubled: 53.48 K
overheating, absorption depth halved: 53.48 K
overheating, absorption depth doubled: 206.7 K
surface tension: 0.3 N/m
vapour pressure at maximum: 291.1 Torr
critical bubble radius at maximum: 15.46 um
intensity where critical bubble centred at maximum fits: 15.03 kW/cm2
opaque case (50 W/(m K), 10 nm): peak depth: 14.73 nm
opaque case: overheating: 8.66 mK
largest relative depth error, solver vs formula: 1.5e-09 (no unit)
checks complete
```
